# Thin transparent films in ellipsometry: first order in Delta, second in Psi: a numerical check

```python
"""
Result under test: a transparent film of thickness d on a transparent substrate
changes the ellipsometric phase Delta at first order in d, but Psi only at
second order, away from Brewster's angle:
  dDelta = (4 pi n_a/lam) eps_s cos(phi) sin(phi)^2 J / ((eps_s-eps_a) D)
  D = eps_s cos(phi)^2 - eps_a sin(phi)^2
  J = d (eps_t + eps_a eps_s/eps_z - eps_a - eps_s)
eps_a, eps_s: ambient and substrate; eps_t, eps_z: film in and out of plane.
rho = r_p/r_s = tan(Psi) exp(i Delta), time factor exp(+i omega t), so that
absorbing media have eps = eps' - i eps''. Lengths in nm, angles in degrees.
The exact side propagates the Maxwell fields through the film numerically.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import h, c, e, m_e, epsilon_0

LAM = 1000.0
K0 = 2 * np.pi / LAM


def generator(pol, eps_t, eps_z, kappa):
    """Entries a, b of F' = -i a G, G' = -i b F (depth in units 1/k0)."""
    if pol == "s":
        return 1.0, eps_t - kappa**2
    return eps_t, 1 - kappa**2 / eps_z


def admittance(pol, eps, kappa):
    """G/F of the wave that travels or decays away from the source."""
    q = np.sqrt(eps - kappa**2 + 0j)
    if q.imag > 0:
        q = -q
    return q if pol == "s" else q / eps


def amplitudes(pol, eps_in, layers, eps_out, kappa):
    """Reflection and transmission of E_y (s) or H_y (p)."""
    fields = np.array([1.0, admittance(pol, eps_out, kappa)], complex)
    for d, eps_t, eps_z in reversed(layers):
        a, b = generator(pol, eps_t, eps_z, kappa)
        fields = expm(1j * K0 * d * np.array([[0, a], [b, 0]])) @ fields
    A = admittance(pol, eps_in, kappa)
    total = A * fields[0] + fields[1]
    return (A * fields[0] - fields[1]) / total, 2 * A / total


def rho(layers, phi, eps_a, eps_s):
    kappa = np.sqrt(eps_a) * np.sin(np.radians(phi))
    r_p = amplitudes("p", eps_a, layers, eps_s, kappa)[0]
    r_s = amplitudes("s", eps_a, layers, eps_s, kappa)[0]
    return r_p / r_s


def invariant(d, eps_t, eps_z, eps_a, eps_s):
    return d * (eps_t + eps_a * eps_s / eps_z - eps_a - eps_s)


def first_order_log(J, phi, eps_a, eps_s):
    """Derived first-order change of ln(rho)."""
    co, si = np.cos(np.radians(phi)), np.sin(np.radians(phi))
    D = eps_s * co**2 - eps_a * si**2
    return (4j * np.pi * np.sqrt(eps_a) / LAM * eps_s * co * si**2 * J
            / ((eps_s - eps_a) * D))


def second_order_log_tan_psi(d, eps_t, eps_z, phi, eps_a, eps_s):
    """Derived leading change of ln(tan Psi), lossless, no total reflection."""
    kappa = np.sqrt(eps_a) * np.sin(np.radians(phi))
    change = {}
    for pol in "ps":
        a, b = generator(pol, eps_t, eps_z, kappa)
        A = admittance(pol, eps_a, kappa).real
        S = admittance(pol, eps_s, kappa).real
        change[pol] = (2 * (K0 * d)**2 * A * S * (b - a * S**2)
                       * (b - a * A**2) / (A**2 - S**2)**2)
    return change["p"] - change["s"]


def psi_deg(ratio):
    return np.degrees(np.arctan(abs(ratio)))


def changes(new, old):
    """Changes of Delta and Psi in degrees."""
    return np.degrees(np.angle(new / old)), psi_deg(new) - psi_deg(old)


def log_slope(eps_a, eps_s, eps_t, eps_z, phi):
    """d ln(rho)/dd at d = 0 from exact values at two small thicknesses."""
    bare = rho([], phi, eps_a, eps_s)
    step = 1e-3
    quotient = [np.log(rho([(x, eps_t, eps_z)], phi, eps_a, eps_s) / bare) / x
                for x in (step, step / 2)]
    return 2 * quotient[1] - quotient[0]


# ---- the field solver against the multiple-reflection sum and energy balance
kappa = np.sin(np.radians(50.0))
for pol in "ps":
    d, et, ez, es = 80.0, 5.0, 3.0, 2.1
    r, t = amplitudes(pol, 1.0, [(d, et, ez)], es, kappa)
    A, S = admittance(pol, 1.0, kappa), admittance(pol, es, kappa)
    if pol == "s":
        q_film = np.sqrt(et - kappa**2)
        Y = q_film
    else:
        q_film = np.sqrt(et * (1 - kappa**2 / ez))
        Y = q_film / et
    r01, r12 = (A - Y) / (A + Y), (Y - S) / (Y + S)
    turn = np.exp(-2j * K0 * d * q_film)
    series = r01 + (1 - r01**2) * r12 * turn * sum(
        (-r01 * r12 * turn)**m for m in range(80))
    assert abs(r - series) < 1e-11
    assert abs(abs(r)**2 + abs(t)**2 * (S / A).real - 1) < 1e-11
assert abs(rho([], 0.0, 1.0, 2.1) + 1) < 1e-12

# ---- first-order law: ordinary, evanescent-film and total-reflection cases
cases = [(1.0, 2.1025, 17.64, 6.25, 70.0), (1.0, 2.1025, 17.64, 6.25, 40.0),
         (1.77, 3.06, 2.25, 2.25, 60.0), (2.25, 4.0, 1.2, 1.2, 65.0),
         (2.25, 1.0, 6.0, 4.0, 60.0)]
for ea, es, et, ez, phi in cases:
    exact = log_slope(ea, es, et, ez, phi)
    law = first_order_log(invariant(1.0, et, ez, ea, es), phi, ea, es)
    assert abs(exact - law) < 1e-5 * abs(law)
    assert abs(exact.real) < 1e-5 * abs(exact.imag)

# s-wave part alone
ea, es, et, ez, phi = cases[0]
kappa = np.sin(np.radians(phi))
rs0 = amplitudes("s", ea, [], es, kappa)[0]
rs1 = amplitudes("s", ea, [(1e-3, et, ez)], es, kappa)[0]
s_law = 2j * K0 * np.cos(np.radians(phi)) * (et - es) / (es - ea)
assert abs(np.log(rs1 / rs0) / 1e-3 - s_law) < 1e-3 * abs(s_law)

# ---- absorption in film or substrate can bring a first-order change of Psi.
# Last entry: least share of the Psi part relative to the Delta part. At 60 deg
# the contributions of the absorbing substrate nearly cancel, so the share is
# small there, yet far above the 1e-5 bound that lossless media satisfy.
for ea, es, et, ez, phi, least_share in [
        (1.0, 2.1025, 17.0 - 3.0j, 6.0, 70.0, 0.1),
        (1.0, 15.0 - 4.0j, 4.0, 4.0, 60.0, 1e-3),
        (1.0, 15.0 - 4.0j, 4.0, 4.0, 70.0, 0.1)]:
    exact = log_slope(ea, es, et, ez, phi)
    law = first_order_log(invariant(1.0, et, ez, ea, es), phi, ea, es)
    assert abs(exact - law) < 1e-5 * abs(law)
    assert abs(exact.real) > least_share * abs(exact.imag)

# ---- second-order law for Psi and parity in thickness (no total reflection)
for ea, es, et, ez, phi in cases[:4]:
    slope = abs(first_order_log(invariant(1.0, et, ez, ea, es), phi, ea, es))
    d = min(0.003 / slope, 0.5)
    bare = rho([], phi, ea, es)
    exact = np.log(abs(rho([(d, et, ez)], phi, ea, es) / bare))
    law = second_order_log_tan_psi(d, et, ez, phi, ea, es)
    assert abs(exact - law) < 2e-3 * abs(law)
    plus = rho([(5.0, et, ez)], phi, ea, es)
    minus = rho([(-5.0, et, ez)], phi, ea, es)
    assert abs(minus - np.conj(plus)) < 1e-11 * (1 + abs(plus))

# ---- example: MoS2 on a silica-like substrate, rough typical values
n_t, n_z, n_s, d1, PHI = 4.2, 2.5, 1.45, 0.65, 70.0
ET, EZ, ES, EA = n_t**2, n_z**2, n_s**2, 1.0
bare = rho([], PHI, EA, ES)
J1 = invariant(d1, ET, EZ, EA, ES)

# remainders: Psi change grows as d^2, Delta remainder as d^3
psi_log, remainder = [], []
for d in (0.1, 0.2):
    L = np.log(rho([(d, ET, EZ)], PHI, EA, ES) / bare)
    psi_log.append(L.real)
    remainder.append(
        L.imag - first_order_log(J1 * d / d1, PHI, EA, ES).imag)
assert abs(psi_log[1] / psi_log[0] - 4) < 0.05
assert abs(remainder[1] / remainder[0] - 8) < 0.2

# at first order only sheet susceptibilities count:
# double d, halve both per-volume responses
ET2, EZ2 = 1 + (ET - 1) / 2, 1 / (1 - (1 - 1 / EZ) / 2)
one = log_slope(EA, ES, ET, EZ, PHI)
two = 2 * log_slope(EA, ES, ET2, EZ2, PHI)
assert abs(one - two) < 1e-5 * abs(one)

# J adds over different layers
pair = [(1e-3, ET, EZ), (2e-3, 1.77, 1.77)]
J_pair = sum(invariant(*layer, EA, ES) for layer in pair)
law = first_order_log(J_pair, PHI, EA, ES)
assert abs(np.log(rho(pair, PHI, EA, ES) / bare) - law) < 1e-3 * abs(law)

# Brewster's angle: rho itself is linear in thickness at leading order (J != 0)
brewster = np.degrees(np.arctan(n_s))


def brewster_rho(J):
    return -1j * np.pi / LAM * np.sqrt(EA + ES) * J / (ES - EA)


tiny = rho([(0.01, ET, EZ)], brewster, EA, ES)
tiny_law = brewster_rho(J1 * 0.01 / d1)
assert abs(tiny - tiny_law) < 3e-3 * abs(tiny_law)

print(f"wavelength {LAM:.0f} nm; photon energy {h*c/(LAM*1e-9)/e:.3f} eV")
print(f"film index in plane {n_t}, out of plane {n_z}; substrate {n_s}")
print(f"layer thickness {d1} nm; angle of incidence {PHI:.1f} deg")
print(f"eps_t {ET:.3f}, eps_z {EZ:.3f}, eps_s {ES:.4f}")
D70 = ES * np.cos(np.radians(PHI))**2 - np.sin(np.radians(PHI))**2
print(f"D at this angle {D70:.4f}; Brewster angle {brewster:.2f} deg")
print(f"J of one layer {J1:.3f} nm")
print(f"  in-plane part {d1*(ET-1):.3f} nm")
print(f"  out-of-plane part {-ES*d1*(1-1/EZ):.3f} nm")
bare_delta = np.round(np.degrees(np.angle(bare)), 6) % 360
print(f"bare: Psi {psi_deg(bare):.3f} deg, Delta {bare_delta:.2f} deg")
print("layers: dDelta exact, first order; dPsi exact, second order (deg)")
for N in range(1, 5):
    film = [(N * d1, ET, EZ)]
    dD, dP = changes(rho(film, PHI, EA, ES), bare)
    lin = np.degrees(first_order_log(N * J1, PHI, EA, ES).imag)
    psi0 = np.arctan(abs(bare))
    quad = np.degrees(0.5 * np.sin(2 * psi0) * second_order_log_tan_psi(
        N * d1, ET, EZ, PHI, EA, ES))
    print(f"  {N}: {dD:.3f}, {lin:.3f}; {dP:.4f}, {quad:.4f}")
    if N == 1:
        step_delta, step_psi = dD, dP
print(f"one layer: |dDelta/dPsi| {abs(step_delta/step_psi):.0f}")

print("one layer by angle: dDelta exact, first order; dPsi exact (deg)")
mono = [(d1, ET, EZ)]
for phi in (45.0, 54.0, 57.0, 60.0, 80.0):
    dD, dP = changes(rho(mono, phi, EA, ES), rho([], phi, EA, ES))
    lin = np.degrees(first_order_log(J1, phi, EA, ES).imag)
    print(f"  {phi:.0f} deg: {dD:.3f}, {lin:.3f}; {dP:.4f}")
print("at Brewster's angle: Psi exact, linear law; Delta exact (deg)")
for N in (1, 2):
    at_b = rho([(N * d1, ET, EZ)], brewster, EA, ES)
    print(f"  {N} layer(s): {psi_deg(at_b):.3f}, "
          f"{psi_deg(brewster_rho(N*J1)):.3f}; "
          f"{np.degrees(np.angle(at_b)) % 360:.2f}")

# ---- effects left out of the ideal monolayer
ideal = rho(mono, PHI, EA, ES)
k_film = 0.01
eps_loss = (n_t - 1j * k_film)**2
sheet_cm2, mass_ratio, mobility_cm2 = 1e13, 0.5, 50.0
omega = 2 * np.pi * c / (LAM * 1e-9)
tau = mass_ratio * m_e * mobility_cm2 * 1e-4 / e
plasma2 = (sheet_cm2 * 1e4 / (d1 * 1e-9)) * e**2 / (
    epsilon_0 * mass_ratio * m_e)
drude = -plasma2 / (omega**2 - 1j * omega / tau)
dn, d_water, n_water, dphi = 0.1, 0.3, 1.33, 0.05
water = (d_water, n_water**2, n_water**2)
variants = [
    (f"absorption k={k_film}", [(d1, eps_loss, EZ)], PHI),
    ("gate carriers (Drude only)", [(d1, ET + drude, EZ)], PHI),
    (f"in-plane index +{dn}", [(d1, (n_t + dn)**2, EZ)], PHI),
    (f"water {d_water} nm, n={n_water}", mono + [water], PHI),
    (f"angle +{dphi} deg", mono, PHI + dphi),
    ("anisotropy ignored", [(d1, ET, ET)], PHI)]
print(f"carriers {sheet_cm2:.0e} cm^-2, mass {mass_ratio} m_e, "
      f"mobility {mobility_cm2:.0f} cm2/Vs")
print(f"free-carrier (Drude) part of eps_t: {drude.real:.3f} {drude.imag:+.4f}i")
print("neglected effect: shift of Delta, shift of Psi (deg)")
for label, layers, phi in variants:
    sD, sP = changes(rho(layers, phi, EA, ES), ideal)
    assert abs(sD) < 0.5 * abs(step_delta)
    print(f"  {label}: {sD:+.4f}, {sP:+.4f}")


def with_back_face(layers, phi):
    """Correlations pp, ss, ps with incoherent multiple back reflections."""
    kap = np.sin(np.radians(phi))
    parts = {}
    for pol in "ps":
        r, t = amplitudes(pol, EA, layers, ES, kap)
        r_in, t_out = amplitudes(pol, ES, layers[::-1], EA, kap)
        r_back = amplitudes(pol, ES, [], EA, kap)[0]
        parts[pol] = (r, t * r_back * t_out, r_in * r_back)

    def correlation(x, y):
        (r1, b1, g1), (r2, b2, g2) = parts[x], parts[y]
        return r1 * np.conj(r2) + b1 * np.conj(b2) / (1 - g1 * np.conj(g2))
    return correlation("p", "p"), correlation("s", "s"), correlation("p", "s")


# lossless plate: closed intensity sum 2R/(1+R) for the bare plate
pp0, ss0, ps0 = with_back_face([], PHI)
for pol, total in (("p", pp0), ("s", ss0)):
    R = abs(amplitudes(pol, EA, [], ES, np.sin(np.radians(PHI)))[0])**2
    assert abs(total - 2 * R / (1 + R)) < 1e-12
pp1, ss1, ps1 = with_back_face(mono, PHI)
psi_plate = [np.degrees(np.arctan(np.sqrt((p / s).real)))
             for p, s in ((pp0, ss0), (pp1, ss1))]
plate_delta = np.degrees(np.angle(ps1 / ps0))
print("back face left reflecting (incoherent, fully collected):")
print(f"  bare apparent Psi {psi_plate[0]:.3f} deg")
print(f"  one layer: apparent dDelta {plate_delta:.3f} deg, "
      f"dPsi {psi_plate[1]-psi_plate[0]:.4f} deg")

print("success")
```

Running it gives:

```
wavelength 1000 nm; photon energy 1.240 eV
film index in plane 4.2, out of plane 2.5; substrate 1.45
layer thickness 0.65 nm; angle of incidence 70.0 deg
eps_t 17.640, eps_z 6.250, eps_s 2.1025
D at this angle -0.6371; Brewster angle 55.41 deg
J of one layer 9.668 nm
  in-plane part 10.816 nm
  out-of-plane part -1.148 nm
bare: Psi 21.842 deg, Delta 0.00 deg
layers: dDelta exact, first order; dPsi exact, second order (deg)
  1: -6.280, -6.293; -0.0301, -0.0304
  2: -12.484, -12.586; -0.1176, -0.1214
  3: -18.543, -18.879; -0.2546, -0.2732
  4: -24.398, -25.172; -0.4293, -0.4856
one layer: |dDelta/dPsi| 209
one layer by angle: dDelta exact, first order; dPsi exact (deg)
  45 deg: 8.236, 8.514; 0.3821
  54 deg: 47.865, 71.041; 1.4544
  57 deg: -50.688, -63.806; 1.0710
  60 deg: -21.645, -22.186; 0.2969
  80 deg: -2.462, -2.466; -0.0365
at Brewster's angle: Psi exact, linear law; Delta exact (deg)
  1 layer(s): 2.764, 2.778; 264.92
  2 layer(s): 5.437, 5.543; 259.97
carriers 1e+13 cm^-2, mass 0.5 m_e, mobility 50 cm2/Vs
free-carrier (Drude) part of eps_t: -0.276 -0.0103i
neglected effect: shift of Delta, shift of Psi (deg)
  absorption k=0.01: +0.0007, -0.0122
  gate carriers (Drude only): +0.1160, -0.0007
  in-plane index +0.1: -0.3574, -0.0024
  water 0.3 nm, n=1.33: +0.0280, +0.0010
  angle +0.05 deg: +0.0281, +0.0673
  anisotropy ignored: +0.0916, -0.0022
back face left reflecting (incoherent, fully collected):
  bare apparent Psi 23.908 deg
  one layer: apparent dDelta -2.279 deg, dPsi -0.0106 deg
success
```
